**Atom balance for silicon and oxide loading of a CF4 plasma**

The program examines $R=(4Q-fS)/(Q-cS)$, the F/C atom ratio of the gas species made only of carbon and fluorine. Here $Q$ is the CF4 feed, $S$ the flow of etched silicon atoms, and $f$ and $c$ the F and C atoms bound in products per etched silicon atom. It asserts that atom counts read from chemical formulas agree with this balance for silicon and for oxide releasing CO, that CO2 and COF2 leave the ratio at 4, and that O2 lowers it. It also integrates a stirred-reactor rate model and asserts that its steady species amounts obey the balance, including a reversal of the oxide effect when more oxygen leaves as O2 and O than as CO. For a 200 mm wafer etched at 200 nm/min in 100 sccm of CF4, the output gives $R=3.53$ for silicon and $R=4.23$ for oxide with all oxygen leaving as CO. The rate model, with chosen rate numbers, gives 4.18 for oxide because part of the oxygen leaves in other products. The effects of wall film, quartz erosion, SiF2 and unequal pumping are printed as estimates for stated inputs and are not asserted.

## Program and output

```python
"""
Result under test: in a CF4 plasma the F/C atom ratio R of the active pool
(species made only of C and F) obeys R = (4Q - f S)/(Q - c S).
Q: CF4 feed, S: flow of etched silicon atoms (both sccm),
f, c: F and C atoms taken from the pool per etched silicon atom.
Silicon -> SiF4 has f=4, c=0 (R falls); SiO2 -> SiF4 + 2 CO has f=4, c=2
(R rises from 4). With other oxygen products, R rises from 4 only if more
oxygen leaves as CO than as O2 or free O.
"""
import re
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

MASS = {"C": 12.011, "F": 18.998, "O": 15.999, "Si": 28.085}  # g/mol


def atoms(formula):
    """Count the atoms in a chemical formula."""
    count = {"C": 0, "F": 0, "O": 0, "Si": 0}
    for element, number in re.findall(r"(Si|C|F|O)(\d*)", formula):
        count[element] += int(number or 1)
    return count


def molar_mass(formula):
    return sum(MASS[e] * k for e, k in atoms(formula).items())


def captured(solid, oxygen_product=None):
    """F and C atoms taken from the gas when one unit of solid is etched."""
    solid_atoms = atoms(solid)
    products = {"SiF4": solid_atoms["Si"]}
    if oxygen_product:
        products[oxygen_product] = (solid_atoms["O"]
                                    / atoms(oxygen_product)["O"])
    return tuple(sum(k * atoms(p)[e] for p, k in products.items())
                 for e in ("F", "C"))


def balance_ratio(feed, etched, f, c):
    return (4 * feed - f * etched) / (feed - c * etched)


# ---- Atom counting on a finite pool, from chemical formulas ----
def ratio_after(gas, molecules, removals):
    """Remove atoms event by event; removals = [(solid, product, events)]."""
    fluorine = atoms(gas)["F"] * molecules
    carbon = atoms(gas)["C"] * molecules
    for solid, product, events in removals:
        f, c = captured(solid, product)
        for _ in range(events):
            fluorine -= f
            carbon -= c
    return fluorine / carbon


count_si = ratio_after("CF4", 1000, [("Si", None, 100)])
count_by_product = {p: ratio_after("CF4", 1000, [("SiO2", p, 100)])
                    for p in ("CO", "CO2", "COF2", "O2")}
assert abs(count_si - balance_ratio(1000, 100, 4, 0)) < 1e-12
assert abs(count_by_product["CO"] - balance_ratio(1000, 100, 4, 2)) < 1e-12
assert count_si < 4 < count_by_product["CO"]
assert abs(count_by_product["CO2"] - 4) < 1e-12
assert abs(count_by_product["COF2"] - 4) < 1e-12
assert count_by_product["O2"] < 4
count_c4f8 = ratio_after("C4F8", 1000, [("SiO2", "CO", 100)])
count_c4f6 = ratio_after("C4F6", 1000, [("SiO2", "CO", 100)])
assert abs(count_c4f8 - 2) < 1e-12 and count_c4f6 < 1.5
count_mixed = ratio_after("CF4", 1000,
                          [("Si", None, 100), ("SiO2", "CO", 100)])
assert abs(count_mixed - 4) < 1e-12
# Slope of R with loading: one event in a very large pool
big = 10**6
slope_si = (ratio_after("CF4", big, [("Si", None, 1)]) - 4) * big
slope_ox = (ratio_after("CF4", big, [("SiO2", "CO", 1)]) - 4) * big
assert abs(slope_si + 4) < 1e-4 and abs(slope_ox - 4) < 1e-4

# ---- Worked example: etch rates to atom flows ----
feed = 100.0             # sccm CF4
wafer_diameter = 20.0    # cm
etch_rate = 200.0        # nm/min, both materials
oxide_density = 2.2      # g/cm3, rough value for silica
pressure_mtorr = 20.0
volume_litre = 20.0
gas_temperature = 300.0  # K
sccm = const.physical_constants[
    "Loschmidt constant (273.15 K, 101.325 kPa)"][0] * 1e-6  # 1/min
lattice_cm = const.physical_constants[
    "lattice parameter of silicon"][0] * 100
density_si = 8 / lattice_cm**3
density_ox = oxide_density * const.N_A / molar_mass("SiO2")
area = np.pi * wafer_diameter**2 / 4


def solid_flow(surface, rate_nm, number_density):
    """Etched formula units as an equivalent gas flow in sccm."""
    return surface * rate_nm * 1e-7 * number_density / sccm


flow_si = solid_flow(area, etch_rate, density_si)
flow_ox = solid_flow(area, etch_rate, density_ox)
ratio_si = balance_ratio(feed, flow_si, 4, 0)
ratio_ox = balance_ratio(feed, flow_ox, 4, 2)
cancel_fraction = density_ox / (density_si + density_ox)
mixed_f = 4 * (cancel_fraction * flow_si + (1 - cancel_fraction) * flow_ox)
mixed_c = 2 * (1 - cancel_fraction) * flow_ox
assert abs((4 * feed - mixed_f) / (feed - mixed_c) - 4) < 1e-10

# ---- Stirred-reactor rate model; time in units of the residence time ----
SPECIES = ["CF4", "CF3", "CF2", "F", "SiF4", "O", "O2", "CO", "CO2", "COF2"]
REACTIONS = [  # solids supply Si and O; gas species are listed
    ({"CF4": 1}, {"CF3": 1, "F": 1}),
    ({"CF3": 1}, {"CF2": 1, "F": 1}),
    ({"CF3": 1, "F": 1}, {"CF4": 1}),
    ({"CF2": 1, "F": 1}, {"CF3": 1}),
    ({"F": 4}, {"SiF4": 1}),              # silicon surface
    ({"F": 4}, {"SiF4": 1, "O": 2}),      # oxide surface
    ({"O": 1, "CF3": 1}, {"COF2": 1, "F": 1}),
    ({"O": 1, "CF2": 1}, {"CO": 1, "F": 2}),
    ({"COF2": 1}, {"CO": 1, "F": 2}),     # electron impact, lumped
    ({"O": 2}, {"O2": 1}),                # wall recombination
    ({"O": 1, "CO": 1}, {"CO2": 1}),
]
stoich = np.zeros((len(SPECIES), len(REACTIONS)))
for j, (left, right) in enumerate(REACTIONS):
    for name, k in left.items():
        stoich[SPECIES.index(name), j] -= k
    for name, k in right.items():
        stoich[SPECIES.index(name), j] += k
for element in ("C", "F"):
    content = np.array([atoms(s)[element] for s in SPECIES])
    assert np.all(content @ stoich == 0)

equal_pumping = np.ones(len(SPECIES))
molecular_pumping = np.array(
    [np.sqrt(molar_mass("CF4") / molar_mass(s)) for s in SPECIES])


def steady_state(k_si, k_ox, k_wall=1.0, pumping=equal_pumping):
    """Steady amounts; amount times pumping factor is the outflow in sccm."""
    source = np.zeros(len(SPECIES))
    source[0] = feed

    def change(_, n):
        cf4, cf3, cf2, fl, _sif4, ox, _o2, co, _co2, cof2 = n
        rate = np.array([2 * cf4, 2 * cf3, 0.02 * cf3 * fl, 0.02 * cf2 * fl,
                         k_si * fl / 4, k_ox * fl / 4, ox * cf3, ox * cf2,
                         5 * cof2, k_wall * ox / 2, 0.05 * ox * co])
        return source - pumping * n + stoich @ rate

    run = solve_ivp(change, (0, 60), source, method="LSODA",
                    rtol=1e-9, atol=1e-9)
    assert run.success
    final = run.y[:, -1]
    assert np.max(np.abs(change(0, final))) < 1e-3
    return final


def pool_ratio(amount):
    """F/C summed over the species made only of C and F."""
    pool = SPECIES[:4]
    return (sum(atoms(s)["F"] * x for s, x in zip(pool, amount))
            / sum(atoms(s)["C"] * x for s, x in zip(pool, amount)))


def oxygen_split(outflow):
    """Fractions of O atoms leaving as CO, CO2, COF2, and O2 or O."""
    q = dict(zip(SPECIES, outflow))
    parts = np.array([q["CO"], 2 * q["CO2"], q["COF2"], 2 * q["O2"] + q["O"]])
    return parts / parts.sum()


def split_ratio(outflow):
    a, b, g, _d = oxygen_split(outflow)
    return balance_ratio(feed, outflow[4], 4 + 4 * g, 2 * a + b + 2 * g)


k_si = 10**brentq(lambda x: steady_state(10**x, 0)[4] - flow_si,
                  -3, 1, xtol=1e-9)
k_ox = 10**brentq(lambda x: steady_state(0, 10**x)[4] - flow_ox,
                  -3, 1, xtol=1e-9)
bare = steady_state(0, 0)
with_si = steady_state(k_si, 0)
with_ox = steady_state(0, k_ox)
assert abs(pool_ratio(bare) - 4) < 1e-5
assert abs(pool_ratio(with_si) - ratio_si) < 1e-5
assert abs(pool_ratio(with_ox) - split_ratio(with_ox)) < 1e-5
assert pool_ratio(with_si) < 4 < pool_ratio(with_ox)

# Fast O recombination must reverse the oxide effect once O2 exceeds CO
scan = []
for k_wall in (1.0, 10.0, 100.0, 1000.0):
    state = steady_state(0, k_ox, k_wall)
    split = oxygen_split(state)
    ratio = pool_ratio(state)
    assert abs(ratio - split_ratio(state)) < 1e-5
    assert (ratio > 4) == (split[0] > split[3])
    scan.append((k_wall, split[0], split[3], ratio))
assert scan[0][3] > 4 > scan[-1][3]

# ---- Sizes of neglected effects ----
film_area, film_rate, film_density, film_fc = 3000.0, 5.0, 2.0, 1.5
film_unit_mass = MASS["C"] + film_fc * MASS["F"]
film_c = solid_flow(film_area, film_rate,
                    film_density * const.N_A / film_unit_mass)
film_f = film_fc * film_c
film_bare = (4 * feed - film_f) / (feed - film_c)
film_si = (4 * feed - 4 * flow_si - film_f) / (feed - film_c)
film_ox = (4 * feed - 4 * flow_ox - film_f) / (feed - 2 * flow_ox - film_c)
quartz_area, quartz_rate = 1000.0, 10.0
quartz_flow = solid_flow(quartz_area, quartz_rate, density_ox)
quartz_si = ((4 * feed - 4 * flow_si - 4 * quartz_flow)
             / (feed - 2 * quartz_flow))
sif2_share = 0.2
sif2_si = balance_ratio(feed, flow_si, 4 - 2 * sif2_share, 0)
pumped = [pool_ratio(steady_state(s, o, pumping=molecular_pumping))
          for s, o in ((0, 0), (k_si, 0), (0, k_ox))]
pressure_pa = pressure_mtorr * 1e-3 * const.torr
gas_count = (pressure_pa * volume_litre * 1e-3
             / (const.k * gas_temperature))
residence = gas_count / (feed * sccm / 60)

# ---- Output ----
print(f"CF4 feed: {feed:.0f} sccm; 1 sccm = {sccm:.4e} molecules/min")
print(f"Wafer diameter: {wafer_diameter*10:.0f} mm; area: {area:.1f} cm2")
print(f"Etch rate, both materials: {etch_rate:.0f} nm/min")
print(f"Silicon atom density: {density_si:.3e} cm^-3")
print(f"Oxide mass density (rough input): {oxide_density:.1f} g/cm3")
print(f"Oxide formula-unit density: {density_ox:.3e} cm^-3")
print(f"Etched Si flow, silicon wafer: {flow_si:.2f} sccm")
print(f"F captured, silicon wafer: {4*flow_si:.2f} sccm")
print(f"F left, C left, silicon: {4*feed-4*flow_si:.2f}, {feed:.2f} sccm")
print(f"F/C left, silicon wafer: {ratio_si:.3f}")
print(f"Etched SiO2 flow, oxide wafer: {flow_ox:.2f} sccm")
print(f"F, C captured, oxide: {4*flow_ox:.2f}, {2*flow_ox:.2f} sccm")
print(f"F left, C left, oxide: {4*feed-4*flow_ox:.2f}, "
      f"{feed-2*flow_ox:.2f} sccm")
print(f"F/C left, oxide wafer, all O as CO: {ratio_ox:.3f}")
print(f"Silicon area fraction that cancels: {cancel_fraction:.3f}")
print("Finite pool: 1000 feed molecules, 100 etch events")
print(f"  CF4, Si etched: F/C = {count_si:.3f}")
for product, value in count_by_product.items():
    print(f"  CF4, SiO2 etched, O leaves as {product}: F/C = {value:.3f}")
print(f"  C4F8 (start 2.0), O leaves as CO: F/C = {count_c4f8:.3f}")
print(f"  C4F6 (start 1.5), O leaves as CO: F/C = {count_c4f6:.3f}")
print(f"  CF4, 100 Si and 100 SiO2, O as CO: F/C = {count_mixed:.3f}")
print(f"Initial slope Q dR/dS: Si {slope_si:.3f}, oxide {slope_ox:.3f}")
print("Rate model at the same etch flows (no load, Si, oxide):")
print("  pool F/C: " + ", ".join(
    f"{pool_ratio(s):.3f}" for s in (bare, with_si, with_ox)))
print("  free F outflow: " + ", ".join(
    f"{s[3]:.2f}" for s in (bare, with_si, with_ox)) + " sccm")
print("  CF2 outflow: " + ", ".join(
    f"{s[2]:.2f}" for s in (bare, with_si, with_ox)) + " sccm")
print("  free F / CF2: " + ", ".join(
    f"{s[3]/s[2]:.3f}" for s in (bare, with_si, with_ox)))
print("  oxide, O atom shares CO, CO2, COF2, O2+O: " + ", ".join(
    f"{x:.3f}" for x in oxygen_split(with_ox)))
print("Oxide with faster O wall recombination (rate number):")
for k_wall, share_co, share_o2, ratio in scan:
    print(f"  {k_wall:.0f}: CO share {share_co:.3f}, "
          f"O2+O share {share_o2:.3f}, F/C {ratio:.3f}")
print("Neglected effects:")
print(f"  wall film {film_rate:.0f} nm/min on {film_area:.0f} cm2, "
      f"{film_density:.1f} g/cm3, F/C {film_fc:.1f}")
print(f"  film takes C {film_c:.2f}, F {film_f:.2f} sccm")
print(f"  F/C with film (no load, Si, oxide): {film_bare:.3f}, "
      f"{film_si:.3f}, {film_ox:.3f}")
print(f"  quartz {quartz_rate:.0f} nm/min on {quartz_area:.0f} cm2: "
      f"{quartz_flow:.2f} sccm SiO2")
print(f"  F/C, silicon wafer with quartz erosion: {quartz_si:.3f}")
print(f"  F/C, silicon wafer, {100*sif2_share:.0f}% of Si as SiF2: "
      f"{sif2_si:.3f}")
print("  chamber F/C, molecular-flow pumping (no load, Si, oxide): "
      + ", ".join(f"{x:.3f}" for x in pumped))
print(f"  residence time at {pressure_mtorr:.0f} mTorr, "
      f"{volume_litre:.0f} L, {gas_temperature:.0f} K: {residence:.3f} s")
print("checks complete")
```

It prints:

```
CF4 feed: 100 sccm; 1 sccm = 2.6868e+19 molecules/min
Wafer diameter: 200 mm; area: 314.2 cm2
Etch rate, both materials: 200 nm/min
Silicon atom density: 4.994e+22 cm^-3
Oxide mass density (rough input): 2.2 g/cm3
Oxide formula-unit density: 2.205e+22 cm^-3
Etched Si flow, silicon wafer: 11.68 sccm
F captured, silicon wafer: 46.71 sccm
F left, C left, silicon: 353.29, 100.00 sccm
F/C left, silicon wafer: 3.533
Etched SiO2 flow, oxide wafer: 5.16 sccm
F, C captured, oxide: 20.63, 10.31 sccm
F left, C left, oxide: 379.37, 89.69 sccm
F/C left, oxide wafer, all O as CO: 4.230
Silicon area fraction that cancels: 0.306
Finite pool: 1000 feed molecules, 100 etch events
  CF4, Si etched: F/C = 3.600
  CF4, SiO2 etched, O leaves as CO: F/C = 4.500
  CF4, SiO2 etched, O leaves as CO2: F/C = 4.000
  CF4, SiO2 etched, O leaves as COF2: F/C = 4.000
  CF4, SiO2 etched, O leaves as O2: F/C = 3.600
  C4F8 (start 2.0), O leaves as CO: F/C = 2.000
  C4F6 (start 1.5), O leaves as CO: F/C = 1.474
  CF4, 100 Si and 100 SiO2, O as CO: F/C = 4.000
Initial slope Q dR/dS: Si -4.000, oxide 4.000
Rate model at the same etch flows (no load, Si, oxide):
  pool F/C: 4.000, 3.533, 4.183
  free F outflow: 75.26, 42.46, 78.38 sccm
  CF2 outflow: 23.14, 30.49, 18.21 sccm
  free F / CF2: 3.253, 1.393, 4.305
  oxide, O atom shares CO, CO2, COF2, O2+O: 0.846, 0.019, 0.092, 0.043
Oxide with faster O wall recombination (rate number):
  1: CO share 0.846, O2+O share 0.043, F/C 4.183
  10: CO share 0.718, O2+O share 0.193, F/C 4.113
  100: CO share 0.304, O2+O share 0.664, F/C 3.934
  1000: CO share 0.047, O2+O share 0.949, F/C 3.847
Neglected effects:
  wall film 5 nm/min on 3000 cm2, 2.0 g/cm3, F/C 1.5
  film takes C 1.66, F 2.49 sccm
  F/C with film (no load, Si, oxide): 4.042, 3.567, 4.281
  quartz 10 nm/min on 1000 cm2: 0.82 sccm SiO2
  F/C, silicon wafer with quartz erosion: 3.558
  F/C, silicon wafer, 20% of Si as SiF2: 3.580
  chamber F/C, molecular-flow pumping (no load, Si, oxide): 3.664, 3.475, 3.724
  residence time at 20 mTorr, 20 L, 300 K: 0.288 s
checks complete
```
